\section*{Orbital degeneracy and oxygen deficiency of a polaron oxide from its thermopower}

\subsection*{The problem}

Two films of La$_{1-x}$Ca$_x$MnO$_{3-\delta}$ serve as model switching layers of a memory cell. They differ in calcium content $x$. An identical anneal is assumed to have left both with the same oxygen deficiency $\delta$ per formula unit, which is unknown. The films are in the paramagnetic state. In the model, each manganese site either holds one mobile electron or is empty of it, and the electron moves by hops between neighbouring sites as a small polaron.

Four quantities are sought:
\begin{itemize}
\item the oxygen deficiency $\delta$,
\item the number $m$ of orbital states open to an electron on an occupied site,
\item the energy $W$ that a hopping electron carries beyond its site energy,
\item the hop rate $\Gamma$.
\end{itemize}

The readings below were made for this exercise and rounded as data are. The thermopower $S$ is defined by $\mathcal{E}=S\,\nabla T$, where $\mathcal{E}$ is the electrochemical field at zero current.

\begin{center}
\begin{tabular}{ccc}
$T$ (K) & $S$, film 1 ($\mu$V/K) & $S$, film 2 ($\mu$V/K)\\ \hline
400 & $126.5$ & $-22.9$\\
500 & $120.8$ & $-27.1$\\
625 & $117.4$ & $-31.5$\\
800 & $113.4$ & $-35.5$\\
1000 & $111.5$ & $-37.4$
\end{tabular}
\end{center}

Each thermopower reading has a standard uncertainty $s_S=0.5$ $\mu$V/K. The calcium contents are $x_1=0.15$ and $x_2=0.45$, each with standard uncertainty $s_x=0.002$. At 800 K the conductivities are $\sigma_1=31$ S/cm and $\sigma_2=76$ S/cm, each uncertain by 5\,\%. All errors are taken as independent.

\subsection*{The model}

\paragraph{Charge balance.} Take the formal charges La$^{3+}$, Ca$^{2+}$ and O$^{2-}$, with manganese as Mn$^{3+}$ on occupied sites and Mn$^{4+}$ on empty ones. No other charged defects are admitted. If $c$ is the occupied fraction, neutrality of a formula unit requires
\begin{equation}
3(1-x)+2x+3c+4(1-c)=2(3-\delta).
\end{equation}
The empty fraction $h=1-c$ is therefore
\begin{equation}
h=x-2\delta .
\label{eq:charge}
\end{equation}
Each missing oxygen fills two manganese sites. Composition fixes $h$, so $h$ does not change with temperature as long as $\delta$ is frozen in, which is assumed over the range of the table.

\paragraph{Site statistics.} Let an occupied site have $g_1$ states at energy $E_p$ and an empty site $g_0$ states at energy zero, with independent sites. The grand partition function of a site is $g_0+g_1e^{-(E_p-\mu)/kT}$. With $g=g_1/g_0$, the occupied fraction obeys
\begin{equation}
\frac{c}{1-c}=g\,e^{-(E_p-\mu)/kT},
\end{equation}
and solving for the chemical potential gives
\begin{equation}
\mu=E_p+kT\ln\frac{c}{g(1-c)} .
\label{eq:mu}
\end{equation}

The same logarithm follows from the entropy per site,
\begin{equation}
s=k\left[-c\ln c-(1-c)\ln(1-c)+c\ln g_1+(1-c)\ln g_0\right].
\end{equation}
Its derivative is $ds/dc=k\ln[g(1-c)/c]=(E_p-\mu)/T$. This is the entropy that one added electron brings at fixed site energy.

\paragraph{What $g$ contains.} The model assigns spin 2 to the occupied site and spin $3/2$ to the empty one. In the paramagnetic state all spin orientations are taken as degenerate. An occupied site then has $5m$ states and an empty site 4, so that
\begin{equation}
g=\frac{5m}{4}.
\label{eq:gm}
\end{equation}
An orbital doublet that stays degenerate has $m=2$. A doublet split by much more than $kT$ has $m=1$.

\paragraph{Thermopower.} Let a hopping electron carry the mean energy $E_p+W$, with $W$ independent of temperature. It transports the heat $E_p+W-\mu$ and the charge $-e$, so the Peltier coefficient is $\Pi=-(E_p+W-\mu)/e$. In linear response without a magnetic field, the Kelvin relation $\Pi=ST$ holds. With equation~\eqref{eq:mu},
\begin{equation}
S=-\frac{k}{e}\ln\frac{g(1-c)}{c}-\frac{W}{eT}.
\label{eq:S}
\end{equation}
The first term is the Heikes thermopower, which is the limit of $S$ for $1/T\to0$ within the model. It changes sign at $c=g/(1+g)$, being negative below this filling and positive above it.

\paragraph{Conductivity.} Place the sites on a simple cubic lattice of spacing $a$ with uncorrelated occupation. Let $\Gamma$ be the rate from an occupied site to one given empty neighbour. A field $F$ along a cube axis changes the rates with and against the electric force to $\Gamma e^{\pm eFa/2kT}$. A hop needs an occupied start and an empty end, so the net flow along one bond is $2\Gamma c(1-c)\sinh(eFa/2kT)$. One bond crosses each area $a^2$. To first order in $F$,
\begin{equation}
\sigma=\frac{e^2\Gamma}{a\,kT}\,c(1-c).
\label{eq:sigma}
\end{equation}
The rate $\Gamma$ at a given temperature and the spacing $a$ are assumed equal in both films.

\subsection*{Step 1: extrapolate the thermopower}

Equation~\eqref{eq:S} is a straight line in $\tau=1/T$, written $S=A_i+B_i\tau$ for film $i$. With the mean $\bar\tau$ of the five values $\tau_j$ and $Q=\sum_j(\tau_j-\bar\tau)^2$, least squares gives
\begin{equation}
B_i=\frac{1}{Q}\sum_j(\tau_j-\bar\tau)S_{ij},\qquad
A_i=\bar S_i-B_i\bar\tau .
\end{equation}
Because the readings have equal and independent errors, the standard uncertainties are
\begin{equation}
s_A=s_S\sqrt{\frac15+\frac{\bar\tau^2}{Q}},\qquad s_B=\frac{s_S}{\sqrt Q}.
\end{equation}
The intercepts are $A_1=101.2$ $\mu$V/K and $A_2=-47.5$ $\mu$V/K, each with $s_A=0.73$ $\mu$V/K. Extrapolation makes $s_A$ larger than the error of a single reading.

It helps to convert the intercepts to pure numbers,
\begin{equation}
a_i=-\frac{eA_i}{k}=\ln g+\ln\frac{h_i}{1-h_i}.
\label{eq:a}
\end{equation}
They are $a_1=-1.17$ and $a_2=0.551$, with uncertainty $s_a=es_A/k=0.0085$.

\subsection*{Step 2: test the stoichiometric assumption}

If $\delta$ were zero, equation~\eqref{eq:charge} would give $h_i=x_i$, and each film would yield its own $g$ from equation~\eqref{eq:a}. Film 1 gives $g=1.75$ and film 2 gives $g=2.12$. The two values of $\ln g$ differ by 0.192, while the uncertainty of that difference is
\begin{equation}
\sqrt{2s_a^2+s_x^2\left[\frac{1}{x_1^2(1-x_1)^2}+\frac{1}{x_2^2(1-x_2)^2}\right]}=0.021.
\end{equation}
The mismatch is more than eight times its uncertainty. Under the premise of a common $g$, the data reject $\delta=0$.

\subsection*{Step 3: solve for the empty fraction}

Subtracting equation~\eqref{eq:a} for film 1 from that for film 2 removes $g$. The common deficiency also drops out of the difference $h_2-h_1=x_2-x_1=\Delta$. With $r=e^{a_2-a_1}$,
\begin{equation}
\frac{(h_1+\Delta)(1-h_1)}{h_1(1-h_1-\Delta)}=r .
\end{equation}
Clearing the denominator gives a quadratic equation,
\begin{equation}
h_1^2-(1-\Delta)h_1+\frac{\Delta}{r-1}=0,
\end{equation}
with the roots
\begin{equation}
h_1=\frac{1-\Delta}{2}\mp\frac12\sqrt{(1-\Delta)^2-\frac{4\Delta}{r-1}} .
\label{eq:roots}
\end{equation}
The lower root is $h_1=0.110$, with $h_2=0.410$. The upper root is $h_1'=0.590$, with $h_2'=0.890$.

The roots add up to $1-\Delta$, hence $h_1'=1-h_2$ and $h_2'=1-h_1$. The second solution exchanges filled with empty sites and the two films with each other. Thermopower with a free $g$ cannot tell these solutions apart.

\subsection*{Step 4: let the conductivity choose}

Define $w_i=1/[h_i(1-h_i)]$. Equation~\eqref{eq:sigma} at equal temperature gives
\begin{equation}
\frac{\sigma_2}{\sigma_1}=\frac{h_2(1-h_2)}{h_1(1-h_1)}=\frac{w_1}{w_2}.
\end{equation}
The mirror solution predicts the inverse ratio. The numbers are as follows:
\begin{itemize}
\item lower root: 2.47,
\item upper root: 0.405,
\item data: 2.45 with uncertainty 0.17.
\end{itemize}
The lower root agrees with the data within the uncertainty. The upper root misses by more than ten times that amount and is discarded.

The site degeneracy gives a second reason. The upper root would require $g=0.215$ and, by equation~\eqref{eq:gm}, $m=0.17$. An occupied site has at least one orbital state, so this value is not allowed.

\subsection*{Step 5: read off the deficiency and the degeneracy}

Equation~\eqref{eq:charge} gives
\begin{equation}
\delta=\frac{x_1-h_1}{2}=0.0199.
\end{equation}
Equation~\eqref{eq:a} for film 1 gives
\begin{equation}
g=e^{a_1}\,\frac{1-h_1}{h_1}=2.50,\qquad m=\frac{4g}{5}=2.00.
\end{equation}

The sign change of the Heikes term now lies at the filling $g/(1+g)=0.714$. Film 1, with $c_1=0.890$, is above it and has a positive intercept. Film 2, with $c_2=0.590$, is below it and has a negative one. Both films are more than half filled, so the sign of the thermopower does not reveal which side of half filling a film is on.

\subsection*{Step 6: carry the errors through}

Small changes of the data in equation~\eqref{eq:a} satisfy $da_i=d\ln g+w_i\,dh_i$, because the derivative of $\ln[h/(1-h)]$ is $1/[h(1-h)]$. Equation~\eqref{eq:charge} adds $dh_i=dx_i-d(2\delta)$. These are two linear equations for two unknowns. With $D=w_1-w_2$, their solution is
\begin{align}
d(2\delta)&=\frac{w_1dx_1-w_2dx_2-da_1+da_2}{D},\\
d\ln g&=\frac{w_1da_2-w_2da_1-w_1w_2(dx_2-dx_1)}{D}.
\end{align}
For independent errors the squares add:
\begin{align}
s_{2\delta}^2&=\frac{(w_1^2+w_2^2)s_x^2+2s_a^2}{D^2},\\
s_{\ln g}^2&=\frac{(w_1^2+w_2^2)s_a^2+2w_1^2w_2^2s_x^2}{D^2}.
\label{eq:sg}
\end{align}

The results, to first order in the errors, are
\begin{equation}
\delta=0.0199\pm0.0021,\qquad g=2.50\pm0.062,\qquad m=2.00\pm0.050.
\end{equation}
The value $m=2$ lies within one standard uncertainty. The value $m=1$ lies more than ten standard uncertainties away in $\ln g$. Within the model, the orbital doublet is degenerate at these temperatures.

The two results share the same data, so their errors are linked. The products of matching coefficients give the covariance
\begin{equation}
\mathrm{cov}(2\delta,\ln g)=\frac{(w_1+w_2)(s_a^2+w_1w_2s_x^2)}{D^2}.
\end{equation}
The correlation coefficient is 0.91. A data error that raises the inferred deficiency thus tends to raise the inferred degeneracy too. Any quantity computed from both must include this covariance.

\subsection*{Step 7: obtain the energies and the hop rate}

The slope in equation~\eqref{eq:S} is $B_i=-W_i/e$. Hence $W_1=-10.0$ meV and $W_2=-9.96$ meV, each uncertain by 0.42 meV. The two values agree within the uncertainty of their difference. The negative sign means that the hopping electron carries less energy than $E_p$.

Equations~\eqref{eq:mu} and~\eqref{eq:a} combine to $\mu_i-E_p=-kTa_i=eTA_i$. This position of the chemical potential needs neither $\delta$ nor $g$. At 800 K it is $80.9$ meV in film 1 and $-38.0$ meV in film 2, each uncertain by 0.59 meV.

For the hop rate, equation~\eqref{eq:sigma} becomes
\begin{equation}
\Gamma=\frac{a\,kT\,\sigma_i w_i}{e^2}.
\end{equation}
With an assumed site spacing $a=0.4$ nm, film 1 gives 5.44 hops per picosecond and film 2 gives 5.41, at 800 K. Since $d\ln w_i=-(1-2h_i)w_i\,dh_i$, the relative error for film 1 is
\begin{equation}
\frac{s_\Gamma}{\Gamma}=\sqrt{\left(\frac{s_\sigma}{\sigma_1}\right)^2+(1-2h_1)^2w_1^2s_{h_1}^2},\qquad
s_{h_1}^2=\frac{2(s_a^2+w_2^2s_x^2)}{D^2},
\end{equation}
where $s_\sigma$ is the uncertainty of $\sigma_1$ and $a$ counts as known. It amounts to 5.5\,\%. A different choice of $a$ scales both rates in proportion.

\subsection*{Step 8: plan a better measurement}

Equation~\eqref{eq:sg} separates the causes of the error in $\ln g$. The thermopower contributes 0.015 and the calcium content 0.020. The second share is the larger, so repeating the thermopower runs cannot bring the error below it.

The composition share takes a simple form through the identity
\begin{equation}
w_1-w_2=(h_2-h_1)(1-h_1-h_2)\,w_1w_2,
\end{equation}
which turns it into
\begin{equation}
\frac{\sqrt2\,w_1w_2s_x}{D}=\frac{\sqrt2\,s_x}{(h_2-h_1)(1-h_1-h_2)} .
\end{equation}
It diverges for $h_2=h_1$, where the films are equal, and for $h_1+h_2=1$, where the films mirror each other about half filling. In the second case the two roots in equation~\eqref{eq:roots} coincide and the conductivity ratio is 1.

For fixed $h_1<1/2$, the denominator is largest at $h_2=1/2$, midway between its zeros at $h_1$ and $1-h_1$. The best partner for film 1 in this respect is a half-filled film. By equation~\eqref{eq:charge} its calcium content is $x_2=1/2+2\delta=0.540$, and the composition share would fall to 0.019.